**Hermiticity of the dynamical matrix and the relation D(−q) = D(q)\***

For real, symmetric and translation-invariant force constants C, the matrix D_ij(q) = Σ_l C(0i; lj) exp(iq·R_l)/√(M_i M_j) is Hermitian and obeys D(−q) = D(q)\*. Here i and j label an atom of the cell and a direction, M_i is the mass, R_l the position of cell l, and the eigenvalues of D are the squared frequencies ω². The program treats a planar two-atom strip without inversion symmetry, with independent electrons and springs. It asserts that C from finite differences of forces is symmetric and translation invariant, that the resulting D is Hermitian and agrees with linear response in the primitive cell, and that the linear-response D obeys D(−q) = D(q)\*. It also asserts that the modes of the 12-cell ring are the union of the modes over all q, and repeats these tests with complex hopping that makes the electron bands uneven in k. The output shows the same four frequencies at +q and −q for qa = π/3, from 1.68 to 10.42 THz. With an added velocity-dependent force, the frequencies at +q and −q differ by up to 0.38 THz, and the program asserts that reversing this force together with q restores the equality.

## Verification by program

```python
"""Result under test: for force constants C = second derivatives of a real energy,
D_ij(q) = sum_l C(0 i; l j) exp(i q R_l) / sqrt(M_i M_j) obeys
D(q)^dagger = D(q) and D(-q) = D(q)*, so omega^2 is real and even in q.
Model: planar strip, atoms A and B per cell, no inversion centre, independent
electrons (two per cell) hopping along the bonds, plus springs.
i, j run over (A x, A y, B x, B y); q = 2 pi m / (N a) with integer m.
Units: eV, angstrom, atomic mass unit (amu); frequencies omega/(2 pi) in THz.
"""
import numpy as np
from scipy import constants as const

N = 12                                   # cells in the periodic ring
A_LAT = 3.0                              # lattice constant
POS = np.array([[0.0, 0.0], [1.0, 2.4]])
MASS = np.array([20.0, 35.0])
ONSITE = np.array([1.5, -1.5])
BONDS = [(0, 1, 0), (1, 0, 1), (0, 0, 1), (1, 1, 1)]   # atom, atom, cell shift
NAMES = ["A-B same cell", "B-A next cell", "A-A next cell", "B-B next cell"]
HOP = np.array([-1.0, -0.6, -0.3, -0.2])
SPRING = np.array([6.0, 4.0, 5.0, 3.0])
DECAY = 1.0                              # hopping ~ exp(-(d-d0)/DECAY)
VEC = np.array([POS[j] + [n * A_LAT, 0.0] - POS[i] for i, j, n in BONDS])
LENGTH = np.linalg.norm(VEC, axis=1)
UNIT = VEC / LENGTH[:, None]
DHOP, D2HOP = -HOP / DECAY, HOP / DECAY**2
ROOT_M = np.sqrt(np.repeat(MASS, 2))
MM = np.outer(ROOT_M, ROOT_M)
THZ = np.sqrt(const.e / (1e-20 * const.atomic_mass)) / (2 * np.pi * 1e12)


def hopping_phases(flux):
    """Complex hopping on the A-A bond breaks electronic time reversal."""
    return np.exp(1j * np.array([0.0, 0.0, flux, 0.0]))


def bands(flux):
    """Band energies, vectors and dE/d(hopping) per bond on the k mesh."""
    ph = hopping_phases(flux)
    eps, vec = np.zeros((N, 2)), np.zeros((N, 2, 2), complex)
    order = np.zeros(4)
    for k in range(N):
        h = np.diag(ONSITE).astype(complex)
        for b, (i, j, n) in enumerate(BONDS):
            z = HOP[b] * ph[b] * np.exp(2j * np.pi * k * n / N)
            h[i, j] += z
            h[j, i] += np.conj(z)
        eps[k], vec[k] = np.linalg.eigh(h)
        c = vec[k][:, 0]
        for b, (i, j, n) in enumerate(BONDS):
            z = ph[b] * np.exp(2j * np.pi * k * n / N)
            order[b] += 4 * (z * np.conj(c[i]) * c[j]).real / N
    return eps, vec, order


def ring_energy_gradient(u, flux, tension):
    """Total energy of the ring and its gradient; u has shape (N, 2, 2)."""
    ph = hopping_phases(flux)
    h = np.diag(np.tile(ONSITE, N)).astype(complex)
    energy, records = 0.0, []
    for l in range(N):
        for b, (i, j, n) in enumerate(BONDS):
            l2 = (l + n) % N
            r = VEC[b] + u[l2, j] - u[l, i]
            d = np.sqrt(r @ r)
            x = d - LENGTH[b]
            t = HOP[b] * np.exp(-x / DECAY)
            p, s = 2 * l + i, 2 * l2 + j
            h[p, s] += t * ph[b]
            h[s, p] += t * np.conj(ph[b])
            energy += 0.5 * SPRING[b] * x * x + tension[b] * x
            records.append((l, i, l2, j, b, r / d, x, t))
    e, v = np.linalg.eigh(h)
    energy += 2 * e[:N].sum()
    rho = v[:, :N] @ v[:, :N].conj().T
    grad = np.zeros((N, 2, 2))
    for l, i, l2, j, b, unit, x, t in records:
        order = 4 * (rho[2 * l2 + j, 2 * l + i] * ph[b]).real
        pull = -order * t / DECAY + SPRING[b] * x + tension[b]
        grad[l2, j] += pull * unit
        grad[l, i] -= pull * unit
    return energy, grad


def ring_force_constants(flux, tension, h=3e-4):
    """C[l, i, m, j] from central differences of the forces."""
    c = np.zeros((4 * N, 4 * N))
    for col in range(4 * N):
        u = np.zeros(4 * N)
        u[col] = h
        up = ring_energy_gradient(u.reshape(N, 2, 2), flux, tension)[1]
        dn = ring_energy_gradient(-u.reshape(N, 2, 2), flux, tension)[1]
        c[:, col] = (up - dn).ravel() / (2 * h)
    return c.reshape(N, 4, N, 4)


def d_from_constants(c, m):
    phase = np.exp(2j * np.pi * m * np.arange(N) / N)
    return np.einsum("ilj,l->ij", c[0], phase) / MM


def d_from_response(m, flux):
    """Primitive-cell linear response to displacements exp(i q R_l)."""
    eps, vec, order = bands(flux)
    ph = hopping_phases(flux)
    q = 2 * np.pi * m / N
    stretch = np.zeros((4, 4), complex)          # bond, displacement
    for b, (i, j, n) in enumerate(BONDS):
        stretch[b, 2 * j:2 * j + 2] += UNIT[b] * np.exp(1j * q * n)
        stretch[b, 2 * i:2 * i + 2] -= UNIT[b]
    phi = np.zeros((4, 4), complex)
    for b in range(4):
        stiff = SPRING[b] + order[b] * D2HOP[b]
        phi += stiff * np.outer(stretch[b].conj(), stretch[b])
    for k in range(N):
        kq, kk = (k + m) % N, 2 * np.pi * k / N
        g = np.zeros((4, 2, 2), complex)
        for b, (i, j, n) in enumerate(BONDS):
            g[:, i, j] += DHOP[b] * ph[b] * stretch[b] * np.exp(1j * kk * n)
            g[:, j, i] += (DHOP[b] * np.conj(ph[b]) * stretch[b]
                           * np.exp(-1j * (kk + q) * n))
        g = vec[kq].conj().T @ g @ vec[k]
        for new, old in ((1, 0), (0, 1)):
            occ_diff = 1.0 if old == 0 else -1.0
            w = occ_diff / (eps[k, old] - eps[kq, new])
            phi += 2 * w / N * np.outer(g[:, new, old].conj(), g[:, new, old])
    return phi / MM


def gyro_frequencies(d, gamma):
    """Positive omega of omega^2 e - i omega G e - D e = 0, opposite sign on A, B."""
    j2 = np.array([[0.0, 1.0], [-1.0, 0.0]])
    g = np.kron(np.diag([gamma, -gamma]), j2)
    big = np.block([[np.zeros((4, 4)), np.eye(4)], [-d, g]])
    w = 1j * np.linalg.eigvals(big)
    assert np.max(np.abs(w.imag)) < 1e-8
    w = np.sort(w.real[w.real > 0])
    assert len(w) == 4
    return w


M_Q, FLUX = 2, 0.6
results = {}
rng = np.random.default_rng(1)
for flux in (0.0, FLUX):
    eps, _, order = bands(flux)
    gap = eps[:, 1].min() - eps[:, 0].max()
    assert gap > 0.5
    tension = -order * DHOP
    # the reference structure is force free, and forces are energy derivatives
    rest = ring_energy_gradient(np.zeros((N, 2, 2)), flux, tension)[1]
    assert np.max(np.abs(rest)) < 1e-10
    u0 = 0.05 * rng.standard_normal((N, 2, 2))
    step = rng.standard_normal((N, 2, 2))
    ep = ring_energy_gradient(u0 + 1e-4 * step, flux, tension)[0]
    em = ring_energy_gradient(u0 - 1e-4 * step, flux, tension)[0]
    slope = np.sum(ring_energy_gradient(u0, flux, tension)[1] * step)
    assert abs((ep - em) / 2e-4 - slope) < 1e-5
    # symmetry and translation invariance of the force constants
    c = ring_force_constants(flux, tension)
    asym = np.max(np.abs(c - c.transpose(2, 3, 0, 1)))
    shift = np.max(np.abs(c - np.roll(c, (1, 1), axis=(0, 2))))
    assert asym < 1e-5 and shift < 1e-5
    # both roads to D, and the two properties
    road = herm = conj = 0.0
    union = []
    for m in range(N):
        df, dr = d_from_constants(c, m), d_from_response(m, flux)
        road = max(road, np.max(np.abs(df - dr)))
        herm = max(herm, np.max(np.abs(df - df.conj().T)))
        minus = d_from_response(-m, flux)
        conj = max(conj, np.max(np.abs(minus - dr.conj())))
        w2, e = np.linalg.eigh(dr)
        assert np.max(np.abs(minus @ e.conj() - e.conj() * w2)) < 1e-10
        assert np.max(np.abs(np.linalg.eigvals(df).imag)) < 1e-5
        if m == 0:
            assert np.max(np.abs(w2[:2])) < 1e-10 and w2[2] > 1e-3
        else:
            assert w2[0] > 0
        union.extend(w2)
    assert road < 1e-5 and herm < 1e-5 and conj < 1e-10
    # modes of the whole ring are the modes of all D(q) together
    rm = np.tile(ROOT_M, N)
    full = c.reshape(4 * N, 4 * N) / np.outer(rm, rm)
    ring_w2 = np.linalg.eigvalsh((full + full.T) / 2)
    ring_diff = np.max(np.abs(ring_w2 - np.sort(union)))
    assert ring_diff < 1e-5
    uneven = np.max(np.abs(eps - eps[(-np.arange(N)) % N]))
    results[flux] = (gap, order, tension, c, asym, shift, road, herm, conj,
                     ring_diff, uneven)

assert results[0.0][10] < 1e-10 and results[FLUX][10] > 0.1
gap, order, tension, c, asym, shift, road, herm, conj, ring_diff, _ = results[0.0]
dp, dm = d_from_response(M_Q, 0.0), d_from_response(-M_Q, 0.0)
assert np.max(np.abs(dp.imag)) > 1e-3
fp = np.sqrt(np.linalg.eigvalsh(dp)) * THZ
fm = np.sqrt(np.linalg.eigvalsh(dm)) * THZ
assert np.allclose(fp, fm, atol=1e-8)
GAMMA = 0.05
gp, gm = gyro_frequencies(dp, GAMMA), gyro_frequencies(dm, GAMMA)
assert np.allclose(gyro_frequencies(dm, -GAMMA), gp, atol=1e-9)
assert np.max(np.abs(gp - gm)) * THZ > 1e-3


def row(values, digits=4):
    return "  ".join(f"{x:.{digits}f}" for x in values)


def crow(values):
    return "  ".join(f"{z.real:+.5f}{z.imag:+.5f}i" for z in values)


print(f"cells N = {N}, lattice constant = {A_LAT} angstrom")
print("position of B relative to A (angstrom):", row(POS[1], 1))
print("masses A, B (amu):", row(MASS, 1))
print("site energies A, B (eV):", row(ONSITE, 1))
print(f"hopping decay length = {DECAY} angstrom")
for b in range(4):
    print(f"{NAMES[b]}: length {LENGTH[b]:.4f} angstrom, hopping {HOP[b]:.1f} eV,"
          f" spring {SPRING[b]:.1f} eV/angstrom^2")
print("balancing spring tensions (eV/angstrom):", row(tension))
print(f"electronic gap on the mesh = {gap:.4f} eV")
print(f"C(0 Ax; -1 Bx) = {c[0, 0, N - 1, 2]:.5f} eV/angstrom^2")
print(f"C(0 Bx; +1 Ax) = {c[0, 2, 1, 0]:.5f} eV/angstrom^2")
print(f"C(0 Ax; +1 Bx) = {c[0, 0, 1, 2]:.5f} eV/angstrom^2")
print(f"largest asymmetry of C = {asym:.1e} eV/angstrom^2")
print(f"largest change of C under translation = {shift:.1e} eV/angstrom^2")
print(f"q a / pi = {2 * M_Q / N:.4f}, q = {2*np.pi*M_Q/(N*A_LAT):.4f} 1/angstrom")
print("D(q), rows Ax Ay Bx By, in eV/(angstrom^2 amu):")
for r in dp:
    print("  ", crow(r))
print("D(-q), same order and unit:")
for r in dm:
    print("  ", crow(r))
print("omega^2 at q (eV/(angstrom^2 amu)):", row(np.linalg.eigvalsh(dp), 6))
print(f"1 sqrt(eV/(angstrom^2 amu)) as omega/(2 pi) = {THZ:.4f} THz")
print("frequencies at +q (THz):", row(fp))
print("frequencies at -q (THz):", row(fm))
print("Largest deviations over all q, in eV/(angstrom^2 amu):")
print(f"  finite differences against linear response: {road:.1e}")
print(f"  D - D^dagger (finite differences): {herm:.1e}")
print(f"  D(-q) - D(q)* (linear response): {conj:.1e}")
print(f"  ring modes against union over q: {ring_diff:.1e}")
print(f"Complex A-A hopping, phase = {FLUX} rad:")
print(f"  largest band difference between k and -k = {results[FLUX][10]:.4f} eV")
print(f"  D(-q) - D(q)* = {results[FLUX][8]:.1e} eV/(angstrom^2 amu)")
print(f"Velocity force, rate/(2 pi) = {GAMMA * THZ:.4f} THz, opposite on A and B:")
print("  frequencies at +q (THz):", row(gp * THZ))
print("  frequencies at -q (THz):", row(gm * THZ))
print(f"  largest difference = {np.max(np.abs(gp - gm)) * THZ:.4f} THz")
print("verified")
```

Printed output:

```
cells N = 12, lattice constant = 3.0 angstrom
position of B relative to A (angstrom): 1.0  2.4
masses A, B (amu): 20.0  35.0
site energies A, B (eV): 1.5  -1.5
hopping decay length = 1.0 angstrom
A-B same cell: length 2.6000 angstrom, hopping -1.0 eV, spring 6.0 eV/angstrom^2
B-A next cell: length 3.1241 angstrom, hopping -0.6 eV, spring 4.0 eV/angstrom^2
A-A next cell: length 3.0000 angstrom, hopping -0.3 eV, spring 5.0 eV/angstrom^2
B-B next cell: length 3.0000 angstrom, hopping -0.2 eV, spring 3.0 eV/angstrom^2
balancing spring tensions (eV/angstrom): -1.0241  -0.3428  -0.0464  0.0309
electronic gap on the mesh = 2.7753 eV
C(0 Ax; -1 Bx) = -1.33117 eV/angstrom^2
C(0 Bx; +1 Ax) = -1.33117 eV/angstrom^2
C(0 Ax; +1 Bx) = -0.00792 eV/angstrom^2
largest asymmetry of C = 1.6e-08 eV/angstrom^2
largest change of C under translation = 1.4e-11 eV/angstrom^2
q a / pi = 0.3333, q = 0.3491 1/angstrom
D(q), rows Ax Ay Bx By, in eV/(angstrom^2 amu):
   +0.34114-0.00000i  -0.00971+0.00021i  -0.04695+0.04336i  -0.02239-0.05237i
   -0.00971-0.00021i  +0.28816-0.00000i  -0.02542-0.05654i  -0.17956+0.06842i
   -0.04695-0.04336i  -0.02542+0.05654i  +0.14282-0.00000i  -0.00510-0.00310i
   -0.02239+0.05237i  -0.17956-0.06842i  -0.00510+0.00310i  +0.16327-0.00000i
D(-q), same order and unit:
   +0.34114+0.00000i  -0.00971-0.00021i  -0.04695-0.04336i  -0.02239+0.05237i
   -0.00971+0.00021i  +0.28816+0.00000i  -0.02542+0.05654i  -0.17956-0.06842i
   -0.04695+0.04336i  -0.02542-0.05654i  +0.14282+0.00000i  -0.00510+0.00310i
   -0.02239-0.05237i  -0.17956+0.06842i  -0.00510-0.00310i  +0.16327-0.00000i
omega^2 at q (eV/(angstrom^2 amu)): 0.011482  0.116609  0.362865  0.444436
1 sqrt(eV/(angstrom^2 amu)) as omega/(2 pi) = 15.6333 THz
frequencies at +q (THz): 1.6752  5.3385  9.4172  10.4221
frequencies at -q (THz): 1.6752  5.3385  9.4172  10.4221
Largest deviations over all q, in eV/(angstrom^2 amu):
  finite differences against linear response: 2.9e-09
  D - D^dagger (finite differences): 8.5e-10
  D(-q) - D(q)* (linear response): 5.6e-17
  ring modes against union over q: 3.1e-09
Complex A-A hopping, phase = 0.6 rad:
  largest band difference between k and -k = 0.6058 eV
  D(-q) - D(q)* = 5.7e-17 eV/(angstrom^2 amu)
Velocity force, rate/(2 pi) = 0.7817 THz, opposite on A and B:
  frequencies at +q (THz): 1.8452  5.1611  9.2307  10.6713
  frequencies at -q (THz): 1.5060  5.5306  9.5842  10.2873
  largest difference = 0.3839 THz
verified
```
